# Spin Precession and Image Rotation in a Round Magnetic Electron Lens: verification in Python

```python
"""Result under test: in a round magnetic lens the transverse spin of an
on-axis electron turns by g times the image rotation, at any beam energy.
  image rotation = (e/2p) * integral of B dz,  p = relativistic momentum
  spin rotation  = g * (e/2p) * integral of B dz
Symbols: g = electron g factor (taken positive), anomaly = g/2 - 1,
gamma = Lorentz factor, kappa = e*B0*L/p, with B0 the peak field and L the
half-width of the bell field B0/(1+(z/L)^2).  Lengths in the tracker are in
units of L, fields in units of B0.  The spin is a four-vector (S, S0);
the rest-frame spin is S - U*S0/(gamma+1), U = gamma*velocity/c.
"""
import cmath
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

g = abs(const.physical_constants["electron g factor"][0])
anomaly = g / 2 - 1
rest_energy_eV = const.m_e * const.c**2 / const.e

B0 = 0.1              # tesla
L = 0.010             # metre
z_object = -20.0      # in units of L


def lorentz_factor(T_eV):
    return 1 + T_eV / rest_energy_eV


def rigidity(T_eV):
    """p/e in tesla metre."""
    gam = lorentz_factor(T_eV)
    return math.sqrt(gam**2 - 1) * const.m_e * const.c / const.e


def bell_field(x, y, z):
    """Exact source-free continuation of the axial bell field."""
    w = 1 + 1j * z
    s = cmath.sqrt(w * w - x * x - y * y)
    radial = -(1 / (s * (w + s))).imag
    return x * radial, y * radial, (1 / s).real


def cross(a, b):
    return (a[1] * b[2] - a[2] * b[1],
            a[2] * b[0] - a[0] * b[2],
            a[0] * b[1] - a[1] * b[0])


def track(kappa, gamma, z0, z1, position, slope, spin=(1.0, 0.0, 0.0),
          field=bell_field, event=None, samples=None):
    """Lorentz force and covariant spin equation, z as variable."""
    gb = math.sqrt(gamma**2 - 1)
    n = math.sqrt(1 + slope[0]**2 + slope[1]**2)
    u0 = np.array([slope[0], slope[1], 1.0]) / n
    s0 = np.array(spin)
    time_part = gb * (u0 @ s0)
    S_start = s0 + gb * u0 * time_part / (gamma + 1)

    def rhs(z, f):
        u = f[2:5]
        S = f[5:8]
        b = field(f[0], f[1], z)
        ub = cross(u, b)
        Sb = cross(S, b)
        T = gb * (S[0] * ub[0] + S[1] * ub[1] + S[2] * ub[2])
        out = [u[0], u[1]]
        out += [-kappa * c for c in ub]
        out += [-kappa * (g / 2 * Sb[i] - anomaly * T * gb * u[i])
                for i in range(3)]
        out.append(kappa * anomaly * T * gamma)
        return np.array(out) / u[2]

    start = np.concatenate([position, u0, S_start, [time_part]])
    return solve_ivp(rhs, (z0, z1), start, method="DOP853", rtol=1e-11,
                     atol=1e-14, max_step=0.5, events=event,
                     t_eval=samples)


def rest_spin(f, gamma):
    gb = math.sqrt(gamma**2 - 1)
    return f[5:8] - gb * f[2:5] * f[8] / (gamma + 1)


# --- the lens field obeys div B = 0 and curl B = 0 off the axis ---
point = np.array([0.21, -0.13, 0.6])
step = 1e-4
grad = np.zeros((3, 3))
for i in range(3):
    d = np.zeros(3)
    d[i] = step
    grad[i] = (np.array(bell_field(*(point + d)))
               - np.array(bell_field(*(point - d)))) / (2 * step)
assert abs(np.trace(grad)) < 1e-6
assert np.max(np.abs(grad - grad.T)) < 1e-6
assert np.max(np.abs(grad)) > 0.1


# --- image rotation from rays, spin rotation from the spin equation ---
def axis_return(z, f):
    """Changes sign from - to + where a ray from the axis meets it again."""
    if z < z_object / 2:
        return 1.0
    return f[0] * f[2] + f[1] * f[3]


axis_return.terminal = True
axis_return.direction = 1


def lens_run(T_eV):
    gamma = lorentz_factor(T_eV)
    kappa = B0 * L / rigidity(T_eV)
    tiny = 1e-5
    ray = track(kappa, gamma, z_object, 400.0, (0, 0), (tiny, 0),
                event=axis_return)
    assert len(ray.t_events[0]) == 1
    z_image = ray.t_events[0][0]
    end = ray.y_events[0][0]
    angular_mag = math.hypot(end[2], end[3]) / end[4] / tiny
    height = 1e-4
    hits = []
    for slope in ((0, 0), (tiny, 0), (0, tiny)):
        f = track(kappa, gamma, z_object, z_image, (height, 0), slope)
        hits.append(f.y[:2, -1])
    size = np.linalg.norm(hits[0])
    for h in hits[1:]:          # all rays meet: it is an image
        assert np.linalg.norm(h - hits[0]) < 1e-5 * size
    rotation = (math.atan2(hits[0][1], hits[0][0]) - math.pi) % (2 * math.pi)
    zs = np.linspace(z_object, z_image, 401)
    f = track(kappa, gamma, z_object, z_image, (0, 0), (0, 0), samples=zs)
    azimuth = np.unwrap(np.arctan2(f.y[6], f.y[5]))
    spin_turn = azimuth[-1] - azimuth[0]
    area = quad(lambda z: bell_field(0, 0, z)[2], z_object, z_image,
                points=[0.0], epsabs=1e-12, limit=200)[0]
    formula = kappa / 2 * area
    assert abs(rotation - formula) < 1e-5
    assert abs(spin_turn - g * formula) < 1e-7
    assert abs(spin_turn / rotation - g) < 2e-5
    return dict(gamma=gamma, kappa=kappa, z_image=z_image, mag=size / height,
                angular_mag=angular_mag, rotation=rotation, area=area,
                formula=formula, spin=spin_turn)


energies = (30e3, 100e3, 300e3)
runs = {T: lens_run(T) for T in energies}


# --- Dirac electron with anomalous moment, uniform field along z ---
def dirac_intervals(gamma, eB=1e-6, levels=3):
    """Spin-flip and orbital intervals; units hbar = m = c = 1."""
    pz = math.sqrt(gamma**2 - 1)
    n_up, n_down = levels, levels + 1
    size = n_up + n_down
    sigma_z = np.diag([1.0] * n_up + [-1.0] * n_down)
    sigma_pi = pz * sigma_z
    for n in range(n_up):       # spin up, orbital n <-> down, orbital n+1
        sigma_pi[n, n_up + n + 1] = math.sqrt(2 * eB * (n + 1))
        sigma_pi[n_up + n + 1, n] = sigma_pi[n, n_up + n + 1]
    mass = np.eye(size) + anomaly * eB / 2 * sigma_z
    H = np.block([[mass, sigma_pi], [sigma_pi, -mass]])
    E, V = np.linalg.eigh(H)
    Sz = np.kron(np.eye(2), sigma_z)
    polar = np.einsum("ik,ij,jk->k", V, Sz, V)
    up = E[(E > 0) & (polar > 0.5)]
    down = E[(E > 0) & (polar < -0.5)]
    return up[0] - down[0], down[1] - down[0]


dirac = {}
for T in energies + (5e6,):
    gam = lorentz_factor(T)
    flip, orbital = dirac_intervals(gam)
    assert abs(orbital * gam / 1e-6 - 1) < 1e-5
    assert abs(flip * gam / 1e-6 - g / 2) < 1e-5
    dirac[T] = flip / (orbital / 2)
    assert abs(dirac[T] - g) < 1e-5

# --- neglected effects for the 100 keV beam in this model lens ---
T_beam = 100e3
main = runs[T_beam]
gamma, kappa = main["gamma"], main["kappa"]


def cone(half_angle):
    """Rays on the edge of a cone with this half-angle at the image."""
    slope = half_angle / main["angular_mag"]
    spins = []
    for phi in np.arange(8) * math.pi / 4:
        f = track(kappa, gamma, z_object, main["z_image"], (0, 0),
                  (slope * math.cos(phi), slope * math.sin(phi)))
        spins.append(rest_spin(f.y[:, -1], gamma))
    spins = np.array(spins)
    assert np.max(np.abs(np.linalg.norm(spins, axis=1) - 1)) < 1e-8
    turn = np.arctan2(spins[:, 1], spins[:, 0]) - main["spin"]
    turn = (turn + math.pi) % (2 * math.pi) - math.pi
    tilt = np.arcsin(spins[:, 2])
    loss = 1 - np.linalg.norm(spins.mean(axis=0))
    assert abs(tilt.mean()) < 1e-3 * np.max(np.abs(tilt))
    return np.max(np.abs(tilt)), np.max(np.abs(turn)), loss


tilt5, turn5, loss5 = cone(5e-3)
tilt10, turn10, loss10 = cone(10e-3)
assert abs(tilt10 / tilt5 - 2) < 0.03      # first order in ray angle
assert abs(turn10 / turn5 - 4) < 0.1       # second order in ray angle

# transverse magnetic deflector, spin in the plane of deflection
f = track(0.01, gamma, 0.0, 1.0, (0, 0), (0, 0), spin=(0.0, 1.0, 0.0),
          field=lambda x, y, z: (1.0, 0.0, 0.0)).y[:, -1]
deflection = math.atan2(-f[3], f[4])
s = rest_spin(f, gamma)
deflector_spin = math.atan2(s[2], s[1])
assert abs(deflector_spin / deflection - (1 + anomaly * gamma)) < 1e-6

spread_turn = main["spin"] * (1 - rigidity(T_beam) / rigidity(T_beam + 1))
moment_energy = g / 2 * const.value("Bohr magneton in eV/T") * B0

# --- printed numbers ---
deg = math.degrees
print(f"electron g factor (magnitude): {g:.8f}")
print(f"anomaly a = g/2 - 1: {anomaly:.8f}")
print(f"peak field B0: {B0*1e3:.0f} mT")
print(f"field half-width L: {L*1e3:.0f} mm")
print(f"object plane: {z_object*L*1e3:.0f} mm from lens centre")
for T in energies:
    r = runs[T]
    print(f"beam energy: {T/1e3:.0f} keV")
    print(f"  Lorentz factor: {r['gamma']:.5f}")
    print(f"  p/e: {rigidity(T)*1e3:.5f} mT m")
    print(f"  field integral, object to image: {r['area']*B0*L*1e3:.5f} mT m")
    print(f"  image plane: {r['z_image']*L*1e3:.3f} mm from lens centre")
    print(f"  magnification (size): {r['mag']:.4f}")
    print(f"  image rotation, traced rays: {deg(r['rotation']):.4f} deg")
    print(f"  image rotation, integral: {deg(r['formula']):.4f} deg")
    print(f"  spin rotation, spin equation: {deg(r['spin']):.4f} deg")
    print(f"  spin / image rotation: {r['spin']/r['rotation']:.6f}")
for T, ratio in dirac.items():
    print(f"Dirac ratio at {T/1e3:.0f} keV: {ratio:.6f}")
excess = main["spin"] - 2 * main["rotation"]
print(f"100 keV, spin minus twice image rotation: {deg(excess):.4f} deg")
print(f"100 keV, ratio if time dilation were left out: {g*gamma:.4f}")
print("Neglected effects at 100 keV:")
for name, v in (("5", (tilt5, turn5, loss5)),
                ("10", (tilt10, turn10, loss10))):
    print(f"  {name} mrad cone, largest spin tilt among eight rays: {v[0]*1e3:.3f} mrad")
    print(f"  {name} mrad cone, largest azimuth shift among eight rays: {v[1]*1e3:.4f} mrad")
    print(f"  {name} mrad cone, polarisation loss: {v[2]:.2e}")
print(f"  1 eV energy change, spin angle shift between fixed planes: {spread_turn*1e3:.4f} mrad")
print(f"  deflector, beam deflection: {deflection*1e3:.4f} mrad")
print(f"  deflector, spin turn: {deflector_spin*1e3:.4f} mrad")
print(f"  spin magnetic energy at B0, electron rest frame: {moment_energy:.3e} eV")
print("tests ok")
```

Output:

```
electron g factor (magnitude): 2.00231930
anomaly a = g/2 - 1: 0.00115965
peak field B0: 100 mT
field half-width L: 10 mm
object plane: -200 mm from lens centre
beam energy: 30 keV
  Lorentz factor: 1.05871
  p/e: 0.59258 mT m
  field integral, object to image: 2.40107 mT m
  image plane: 12.102 mm from lens centre
  magnification (size): 0.0784
  image rotation, traced rays: 116.0782 deg
  image rotation, integral: 116.0782 deg
  spin rotation, spin equation: 232.4255 deg
  spin / image rotation: 2.002319
beam energy: 100 keV
  Lorentz factor: 1.19570
  p/e: 1.11731 mT m
  field integral, object to image: 2.86756 mT m
  image plane: 43.879 mm from lens centre
  magnification (size): 0.2247
  image rotation, traced rays: 73.5241 deg
  image rotation, integral: 73.5241 deg
  spin rotation, spin equation: 147.2188 deg
  spin / image rotation: 2.002319
beam energy: 300 keV
  Lorentz factor: 1.58709
  p/e: 2.10066 mT m
  field integral, object to image: 3.05621 mT m
  image plane: 282.192 mm from lens centre
  magnification (size): 1.4101
  image rotation, traced rays: 41.6793 deg
  image rotation, integral: 41.6793 deg
  spin rotation, spin equation: 83.4553 deg
  spin / image rotation: 2.002319
Dirac ratio at 30 keV: 2.002319
Dirac ratio at 100 keV: 2.002319
Dirac ratio at 300 keV: 2.002319
Dirac ratio at 5000 keV: 2.002319
100 keV, spin minus twice image rotation: 0.1705 deg
100 keV, ratio if time dilation were left out: 2.3942
Neglected effects at 100 keV:
  5 mrad cone, largest spin tilt among eight rays: 5.207 mrad
  5 mrad cone, largest azimuth shift among eight rays: 0.0779 mrad
  5 mrad cone, polarisation loss: 7.42e-06
  10 mrad cone, largest spin tilt among eight rays: 10.418 mrad
  10 mrad cone, largest azimuth shift among eight rays: 0.3117 mrad
  10 mrad cone, polarisation loss: 2.97e-05
  1 eV energy change, spin angle shift between fixed planes: 0.0140 mrad
  deflector, beam deflection: 10.0002 mrad
  deflector, spin turn: 10.0140 mrad
  spin magnetic energy at B0, electron rest frame: 5.795e-06 eV
tests ok
```
